SOLUTE DRAG ON A MOVING GRAIN BOUNDARY: SOLUTION KEY

QUESTION

A flat grain boundary migrates at constant speed v > 0 in the +x direction through a zone-refined aluminium wiring film that contains iron at the ppm level. The iron is treated as a dilute solute that interacts with the boundary.

(a) Derive the solute drag P(v) by solving the diffusion equation, and find where the drag peaks and when the speed is a multivalued function of the driving pressure.
(b) Derive the same result independently from the dissipation of free energy.
(c) State what each route assumes.
(d) Evaluate the result for a model film.

NOTATION AND CONVENTIONS

x is the distance from the boundary, measured in the frame that moves with it; x > 0 lies ahead. A prime means d/dx.
c(x) is the atom fraction of solute, and c0 ≪ 1 is its value far from the boundary on both sides.
N_v is the number of atomic sites per volume.
E(x) is the energy of a solute atom near the boundary. It is continuous, has a piecewise continuous slope, and vanishes for |x| ≥ δ. A negative E means attraction.
D(x) > 0 is the solute diffusivity, smooth everywhere and uniform for |x| ≥ δ.
T is the uniform temperature, k is Boltzmann's constant, and u(x) = E(x)/kT.
P is the drag pressure, counted positive when it opposes the motion.
M is the mobility of the boundary without solute, so that a pressure v/M drives the solute-free boundary at speed v.
Integrals without limits run from −∞ to +∞.

RESULT TO BE DERIVED

P = −N_v ∫ (c − c0) E′ dx ≈ α c0 v / (1 + β²v²),

α = 4 N_v kT ∫ sinh²(E/2kT) / D dx,

β² = α kT / (N_v ∫ D E′² dx).

The approximate drag peaks at v = 1/β. The speed is a multivalued function of the total driving pressure, over a range of pressures, when α c0 M > 8.

(a) FIRST DERIVATION: THE DIFFUSION EQUATION

Step 1. Steady profile.
Relative to the crystal, the solute flux is the sum of diffusion and drift:

J = −N_v D (c′ + c u′).

In the frame of the boundary the crystal streams past with velocity −v, so the flux there is J − N_v v c. In the steady state this flux does not depend on x. Far from the boundary it equals −N_v v c0. Hence

D (c′ + c u′) + v (c − c0) = 0.   (1)

Step 2. Force on the boundary.
Let the boundary sit at X_b and a solute atom at X. Their interaction energy is E(X − X_b). The force of this atom on the boundary is −∂E/∂X_b = +E′(x). All solute atoms together exert the pressure N_v ∫ c E′ dx in the +x direction. The drag is its negative. Since E vanishes on both sides, ∫ E′ dx = 0, and c0 may be subtracted from c:

P = −N_v ∫ (c − c0) E′ dx.   (2)

Step 3. Solution for any speed.
Define τ(x) as the integral of 1/D from 0 to x. Multiplying (1) by exp(u + vτ)/D gives

[c exp(u + vτ)]′ = (v c0/D) exp(u + vτ).

For v > 0 the factor exp(vτ) vanishes as x → −∞, and c is bounded. Integration from −∞ therefore leaves no constant:

c(x) = c0 v ∫_{−∞}^{x} exp{u(ξ) − u(x) − v[τ(x) − τ(ξ)]} dξ / D(ξ).   (3)

For x ≤ −δ the energy terms vanish and the integral gives c = c0. The crystal behind the boundary thus has the bulk composition right up to x = −δ.

Step 4. Slow boundary.
Write G = c e^u. Equation (1) becomes

G′ = −(v/D)(c − c0) e^u.

At x = −δ, G = c0. To zeroth order in v, G stays at c0 throughout |x| ≤ δ, so c = c0 e^(−u), the equilibrium profile. Inserting this profile on the right gives the next order:

G′ = (v c0/D)(e^u − 1).

The drag (2) needs values of c inside |x| ≤ δ. There −c u′ = −G e^(−u) u′ = G (e^(−u) − 1)′. Integration by parts has no end terms, because u(±δ) = 0:

P = −N_v kT ∫ (e^(−u) − 1) G′ dx
= −N_v kT c0 v ∫ (e^(−u) − 1)(e^u − 1)/D dx.

The product of the two brackets is 2 − e^u − e^(−u) = −4 sinh²(u/2). Therefore

P → α c0 v as v → 0, with α = 4 N_v kT ∫ sinh²(E/2kT)/D dx.   (4)

Step 5. Fast boundary.
Equation (1) can be written c − c0 = −(D/v)(c′ + c u′). For large v the deviation c − c0 is of order 1/v. Where u′ is smooth, c′ is of order 1/v as well, and the leading term is c − c0 = −(D c0/v) u′. At a kink of E the profile adjusts within a layer of thickness of order D/v. The deviation there is still of order 1/v, so the layer adds a term of order 1/v² to the drag. The leading term is thus

P → (N_v c0 / (kT v)) ∫ D E′² dx as v → ∞.   (5)

With β² as defined above, this equals α c0/(β²v).

Step 6. Joining the limits.
The function

P = α c0 v / (1 + β²v²)   (6)

tends to α c0 v for small v and to α c0/(β²v) for large v. It reproduces (4) and (5), and it interpolates between them.

Step 7. Peak.
The derivative of (6) is

dP/dv = α c0 (1 − β²v²)/(1 + β²v²)².

It changes from positive to negative at v = 1/β. The peak drag is α c0/(2β).

Step 8. Multivalued speed.
The total driving pressure balances the intrinsic resistance and the drag:

P_tot = v/M + α c0 v/(1 + β²v²).   (7)

With s = β²v² and A = α c0 M, its slope is

dP_tot/dv = (1/M)[1 + A (1 − s)/(1 + s)²].

The function (1 − s)/(1 + s)² has the derivative (s − 3)/(1 + s)³. Its minimum lies at s = 3 and equals −1/8. The slope is therefore negative on some interval of v if and only if A > 8. In that case P_tot rises from zero, falls, and rises again without bound. Every pressure strictly between the local minimum and the local maximum then belongs to three speeds. For A ≤ 8 the curve rises strictly, apart from one point of zero slope at A = 8, and each pressure belongs to one speed.

(b) SECOND DERIVATION: DISSIPATION OF FREE ENERGY

This route uses neither the force integral (2) nor the solution (3). It defines P by the work P v that must be supplied, per area and time, to move the boundary through the solute.

Step 1. Energy balance.
The solute profile travels without changing its shape, and the composition is c0 both far ahead and far behind. The free energy of the solute thus stays constant, and all the supplied work is dissipated by diffusion.

A dilute solute has the chemical potential μ = kT ln c + E, up to a constant, and the flux J = −(N_v D c/kT) μ′. The dissipation per area and time is

∫ J (−μ′) dx = kT ∫ J²/(N_v D c) dx.

Step 2. Flux from continuity.
At a fixed point of the crystal, a profile moving with speed v changes at the rate ∂c/∂t = −v c′. Conservation of solute, N_v ∂c/∂t = −J′, then gives J′ = N_v v c′. The flux vanishes far away, where c = c0, so J = N_v v (c − c0). Equating P v to the dissipation gives

P = N_v kT v ∫ (c − c0)²/(D c) dx.   (8)

The integrand is nowhere negative. The solute therefore opposes the motion whether the boundary attracts or repels it.

Step 3. Slow boundary.
As v → 0 the flux vanishes and μ becomes uniform, which means c = c0 e^(−u) for |x| ≤ δ. Inserted in (8), this yields

(c − c0)²/c = c0 (e^(−u) − 1)² e^u = 4 c0 sinh²(u/2).

The region ahead of the boundary needs a check. For x > δ there is no drift, so −D c′ = v (c − c0), and the deviation decays as B exp[−v(x − δ)/D]. Since μ′ is proportional to J, the change of μ across |x| ≤ δ is of order v, and so is B. The tail has a length of order D/v and adds to (8) a term of order B², that is, v². It drops out of the linear law. Hence P → α c0 v with the same α as in (4). In this route the equilibrium profile alone is sufficient.

Step 4. Fast boundary.
As v → ∞ the solute has no time to redistribute and c → c0. The remaining flux is the drift J = −N_v D c0 u′. The energy balance becomes

P v = kT ∫ J²/(N_v D c0) dx = N_v kT c0 ∫ D u′² dx.

Division by v gives P → α c0/(β²v), in agreement with (5).

Step 5. The crossover from a single harmonic.
The form that connects the two limits follows from a case that can be solved at every speed. Take a weak periodic energy u = ε cos kₓx with ε ≪ 1, a uniform D and the mean composition c0. Here kₓ is a wave number. Write c = c0(1 + εf). To first order in ε the mean flux is zero, and J = N_v v (c − c0) becomes

D f′ + v f = D kₓ sin kₓx.

The periodic solution is

f = [v D kₓ sin kₓx − D²kₓ² cos kₓx] / (v² + D²kₓ²).

Its mean square is ½ D²kₓ²/(v² + D²kₓ²). By (8), the drag per length of the profile is

N_v kT c0 (ε²/2D) v / [1 + v²/(D kₓ)²].

This is the form α c0 v/(1 + β²v²), with β = 1/(D kₓ) and with α taken per length. The same α and β follow from the general definitions when the integrals are replaced by averages over a period and sinh²(u/2) by u²/4.

An isolated boundary profile contains many wave numbers. The approximation keeps the form of one harmonic and fixes its two constants by the limits of Steps 3 and 4. This again gives (6).

Step 6. Peak without differentiation.
The reciprocal of (6) is

1/P = [1/v + β²v] / (α c0).

The product of the two terms in the bracket is β², independent of v. By the inequality of arithmetic and geometric means their sum is at least 2β, with equality when 1/v = β²v. The drag is therefore largest at v = 1/β, where it equals α c0/(2β).

Step 7. Multivalued speed from turning points.
With the intrinsic resistance v/M added, the turning points of the total pressure satisfy (1 + s)² + A(1 − s) = 0, or

s² − (A − 2)s + (1 + A) = 0.

The solutions are

s = ½[A − 2 ± √(A(A − 8))].   (9)

For A > 0, two distinct real solutions require A > 8. Their sum A − 2 and product 1 + A are then positive, so both belong to real speeds. The pressure has a maximum at the smaller solution and a minimum at the larger one. The condition is again α c0 M > 8.

(c) WHAT EACH ROUTE ASSUMES

Common to both routes.
The boundary is flat, moves steadily and keeps the same E(x) and D(x) at all speeds. The solute is dilute and ideal, so its atoms interact with the boundary but not with one another. The temperature is uniform. The bulk composition is the same ahead and behind. The total pressure is the sum of the drag and v/M, with M independent of v.

First route.
It assumes the drift-diffusion flux and a mechanical force E′ on the boundary from each solute atom. It needs the profile to first order in v for the slow limit. Equation (6) enters as an interpolation that meets both limits.

Second route.
It assumes that the supplied work is dissipated by solute diffusion, with a flux proportional to the gradient of the chemical potential. It needs the profile to zeroth order in each limit. The crossover assumes that one harmonic can stand for the whole profile; the harmonic itself was solved for weak interaction and uniform D.

Consistency of the two drag expressions.
Multiply (1) by (c − c0)/(D c) and integrate. The term ∫ (c − c0) c′/c dx is the difference of c − c0 ln c between two ends with equal composition, and it vanishes. What remains is

v ∫ (c − c0)²/(D c) dx = −∫ (c − c0) u′ dx,

so (8) and (2) are equal at every speed.

(d) NUMBERS FOR A MODEL FILM

The film is held at 600 K and contains 10 ppm of solute. The remaining parameters are assumed, and the results belong to this model:

site density N_v = 6 × 10²⁸ m⁻³ (assumed);
triangular well E = −E0(1 − |x|/δ) for |x| ≤ δ, with E0 = 0.15 eV and δ = 0.5 nm (assumed);
uniform diffusivity D = 10⁻¹⁴ m²/s (assumed);
intrinsic mobility M = 10⁻⁸ m s⁻¹ Pa⁻¹ (assumed).

Let q = E0/kT = 2.90. Both halves of the well contribute equally to the integrals:

α = (4 N_v kT δ/D)(sinh q/q − 1),
∫ D E′² dx = 2 D E0²/δ,
β = (√2 δ/(D q)) √(sinh q/q − 1).

The values are:

α = 2.11 × 10¹⁴ Pa s/m
β = 3.55 × 10⁴ s/m
speed at the peak, 1/β = 2.81 × 10⁻⁵ m/s
peak drag, α c0/(2β) = 2.97 × 10⁴ Pa
α c0 M = 21.1

The last value exceeds 8, so the speed is multivalued. The threshold composition is 8/(α M), or 3.78 ppm.

From (9), the total pressure has its maximum of 3.27 × 10⁴ Pa at v = 3.13 × 10⁻⁵ m/s and its minimum of 2.52 × 10⁴ Pa at v = 1.19 × 10⁻⁴ m/s. At the pressure midway between them, 2.90 × 10⁴ Pa, equation (7) has three solutions:

v = 1.82 × 10⁻⁵ m/s, 5.93 × 10⁻⁵ m/s and 2.12 × 10⁻⁴ m/s.

Check of the interpolation.
For the triangular well, (1) can be solved in closed form. Let X = x/δ, V = vδ/D and y = c/c0. Then

y = [V − q e^((q − V)(1 + X))]/(V − q) for −1 ≤ X ≤ 0,
y = V/(V + q) + [y(0) − V/(V + q)] e^(−(V + q)X) for 0 ≤ X ≤ 1.

The first line is continued through V = q by its limit. The drag is P = N_v kT c0 Π(V), where Π is q times the difference between the integral of y over −1 ≤ X ≤ 0 and that over 0 ≤ X ≤ 1.

At v = 1/β the interpolation (6) gives 1.35 times this drag. The closed solution has its own maximum at v = 3.30 × 10⁻⁵ m/s, above 1/β, with a drag of 2.23 × 10⁴ Pa. The location 1/β and the number 8 are thus properties of the interpolation. With the closed solution for this q, the steepest fall of Π makes the total pressure fall over some range of speeds once α c0 M exceeds 14.0. The model film exceeds this value too, so its speed remains multivalued.